**Child sheath thickness tested against Poisson's equation**

The program tests s = (√2/3) λ (2V0/T)^(3/4), where s is the sheath thickness, λ the Debye length at the sheath edge, V0 the drop from edge to wall and T the electron temperature in energy units. It integrates Poisson's equation numerically and asserts agreement with this law at three voltages and two ion masses. It also asserts the half-drop position, the wall field, the Child current in SI units and the sign of the net charge on either side of the Bohm condition. For 100 V, 2 eV and 50 µm, the formula and the integration both give 745.4 µm. Keeping the ion entry energy raises this to 854.4 µm, a closed formula that is checked by a separate integration. With electrons included as well, the thickness is 939.8 µm counted from a drop of T and 1020.2 µm counted from T/2; quadrature and direct integration are asserted to agree. If 50 µm is instead the bulk Debye length, the Child thickness becomes 957.1 µm when the edge density is taken as exp(−1/2) times the bulk density. That factor is a simple estimate from energy balance; self-consistent planar presheath models give a smaller ion flux and so a thicker sheath. The collision estimate, about 5 % of ions, rests on rough inputs for pressure, gas temperature and cross-section.

## Program and output

```python
"""
Result under test: a Child sheath carrying the Bohm ion flux has thickness
    s = (sqrt(2)/3) * lambda * (2*V0/T)**(3/4)
V0: potential drop from sheath edge to wall, T: electron temperature (energy),
lambda: Debye length at the sheath-edge density n, lambda**2 = T/(4*pi*n).
Atomic units are used inside; V is the drop below the edge potential.
The law is compared with direct numerical integration of Poisson's equation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
MICRON = 1e-6 / BOHR_M
AMU = const.atomic_mass / const.m_e

# Inputs
drop_volt = 100.0
temp_ev = 2.0
debye_um = 50.0
ion_mass_u = 24.305          # magnesium
pressure_mtorr = 5.0         # rough typical value
gas_temp_k = 350.0           # rough typical value
cross_section_a2 = 50.0      # rough ion-neutral cross-section

T = temp_ev / HARTREE_EV
V0 = drop_volt / HARTREE_EV
debye = debye_um * MICRON
mass = ion_mass_u * AMU
density = T / (4 * np.pi * debye**2)


def child_thickness(drop, debye_length):
    return np.sqrt(2) / 3 * debye_length * (2 * drop / T) ** 0.75


def integrate_sheath(marks, entry_energy, edge_density, ion_mass,
                     electrons=False, start_drop=0.0, start_field=0.0):
    """March Poisson's equation; return positions and fields at given drops."""
    flux = edge_density * np.sqrt(T / ion_mass)
    length = np.sqrt(T / (4 * np.pi * edge_density))

    def rhs(x, y):
        ions = flux / np.sqrt(2 * (entry_energy + y[0]) / ion_mass)
        negative = edge_density * np.exp(-y[0] / T) if electrons else 0.0
        return [y[1], 4 * np.pi * (ions - negative)]

    events = []
    for mark in marks:
        def reached(x, y, mark=mark):
            return y[0] - mark
        reached.terminal = mark == marks[-1]
        reached.direction = 1
        events.append(reached)
    run = solve_ivp(rhs, (0, 1e4 * length), [start_drop, start_field],
                    method="DOP853", rtol=1e-10,
                    atol=[1e-14 * T, 1e-14 * T / length], events=events)
    assert run.status == 1
    positions = np.array([t[0] for t in run.t_events])
    fields = np.array([y[0][1] for y in run.y_events])
    return positions, fields


# Bohm condition: sign of the net charge just inside the edge
small = 0.01
for entry_ratio, expected_sign in ((0.4, -1), (0.5, 1), (0.6, 1)):
    net = (1 + small / entry_ratio) ** -0.5 - np.exp(-small)
    assert np.sign(net) == expected_sign

# Child law: several voltages and two ion masses, nearly zero entry energy
for factor in (0.5, 1.0, 4.0):
    for test_mass in (mass, 4 * mass):
        wall = factor * V0
        pos, _ = integrate_sheath([wall], 1e-10 * wall, density, test_mass)
        assert abs(pos[0] / child_thickness(wall, debye) - 1) < 1e-4

s_child = child_thickness(V0, debye)
positions, fields = integrate_sheath([V0 / 2, V0], 1e-10 * V0, density, mass)
s_numeric = positions[1]
half_position = s_child * 0.5 ** 0.75
wall_field = 4 * V0 / (3 * s_child)
assert abs(positions[0] / half_position - 1) < 1e-4
assert abs(fields[1] / wall_field - 1) < 1e-4

# Current density: Bohm flux against the Child current in SI units
density_si = density / BOHR_M**3
mass_si = ion_mass_u * const.atomic_mass
bohm_speed = np.sqrt(temp_ev * const.e / mass_si)
current_bohm = const.e * density_si * bohm_speed
s_metre = s_child * BOHR_M
current_child = (4 / 9 * const.epsilon_0 * np.sqrt(2 * const.e / mass_si)
                 * drop_volt**1.5 / s_metre**2)
assert abs(current_child / current_bohm - 1) < 1e-6


# Ion entry energy T/2 kept, electrons still absent
def entry_thickness(drop):
    u = np.sqrt(1 + 2 * drop / T)
    return np.sqrt(2) / 3 * debye * np.sqrt(u - 1) * (u + 2)


s_entry = entry_thickness(V0)
pos, _ = integrate_sheath([V0], T / 2, density, mass)
assert abs(pos[0] / s_entry - 1) < 1e-6
leading_ratio = 1 + 1.5 / np.sqrt(2 * V0 / T)
large_drop = 1e4 * V0
large_excess = entry_thickness(large_drop) / child_thickness(large_drop, debye) - 1
assert abs(large_excess * np.sqrt(2 * large_drop / T) / 1.5 - 1) < 0.01

# Electrons kept too: small-drop form of the first integral
eta = sp.symbols("eta", positive=True)
first_integral = sp.sqrt(1 + 2 * eta) + sp.exp(-eta) - 2
assert sp.simplify(sp.series(first_integral, eta, 0, 4).removeO()
                   - eta**3 / 3) == 0


def full_thickness(start_ratio, drop):
    def inverse_slope(h):
        return 1 / np.sqrt(2 * (np.sqrt(1 + 2 * h) + np.exp(-h) - 2))
    # the logarithmic variable resolves both ends of the range
    value, _ = quad(lambda q: np.exp(q) * inverse_slope(np.exp(q)),
                    np.log(start_ratio), np.log(drop / T),
                    epsabs=1e-10, epsrel=1e-10, limit=200)
    return debye * value


s_full_half = full_thickness(0.5, V0)
s_full_one = full_thickness(1.0, V0)
seed = 1e-3
pos, _ = integrate_sheath([0.5 * T, T, V0], T / 2, density, mass,
                          electrons=True, start_drop=seed * T,
                          start_field=np.sqrt(2 / 3) * seed**1.5 * T / debye)
assert abs((pos[2] - pos[0]) / s_full_half - 1) < 1e-4
assert abs((pos[2] - pos[1]) / s_full_one - 1) < 1e-4

voltages = (100.0, 1000.0, 10000.0)
full_ratios = [full_thickness(1.0, v / HARTREE_EV)
               / child_thickness(v / HARTREE_EV, debye) for v in voltages]
assert full_ratios[0] > full_ratios[1] > full_ratios[2] > 1

# The same Debye length read as a bulk value: edge density estimated
# as exp(-1/2) times the bulk density, not from a presheath solution
edge_from_bulk = density * np.exp(-0.5)
pos, _ = integrate_sheath([V0], 1e-10 * V0, edge_from_bulk, mass)
s_bulk = s_child * np.exp(0.25)
assert abs(pos[0] / s_bulk - 1) < 1e-4

# Collisions with the background gas
pressure_pa = pressure_mtorr * 1e-3 * const.torr
gas_density = pressure_pa / (const.k * gas_temp_k)
free_path = 1 / (gas_density * cross_section_a2 * 1e-20)
collided = 1 - np.exp(-s_metre / free_path)

print(f"Potential drop: {drop_volt:.0f} V")
print(f"Electron temperature: {temp_ev:.1f} eV")
print(f"Debye length at sheath edge: {debye_um:.0f} um")
print(f"Ion mass (Mg+): {ion_mass_u:.3f} u")
print(f"Ratio 2*V0/T: {2 * V0 / T:.1f}")
print(f"(2*V0/T)^(3/4): {(2 * V0 / T) ** 0.75:.3f}")
print(f"Prefactor sqrt(2)/3: {np.sqrt(2) / 3:.4f}")
print(f"Child thickness / Debye length: {s_child / debye:.3f}")
print(f"Child thickness, formula: {s_child / MICRON:.1f} um")
print(f"Child thickness, formula: {s_metre * 1e3:.3f} mm")
print(f"Child thickness, integrated: {s_numeric / MICRON:.1f} um")
print(f"Distance from edge to half drop: {half_position / MICRON:.1f} um")
wall_field_v_cm = wall_field * HARTREE_EV / (BOHR_M * 100)
print(f"Wall field: {wall_field_v_cm:.0f} V/cm")
print(f"Sheath-edge density: {density_si * 1e-6:.3e} cm^-3")
print(f"Bohm speed: {bohm_speed:.0f} m/s")
print(f"Ion current density: {current_bohm * 0.1:.3f} mA/cm^2")
print(f"Thickness with ion entry energy: {s_entry / MICRON:.1f} um")
print(f"  ratio to Child: {s_entry / s_child:.3f}")
print(f"  leading-order ratio: {leading_ratio:.3f}")
print(f"Full sheath from drop T/2: {s_full_half / MICRON:.1f} um")
print(f"  ratio to Child: {s_full_half / s_child:.3f}")
print(f"Full sheath from drop T: {s_full_one / MICRON:.1f} um")
for volt, ratio in zip(voltages, full_ratios):
    print(f"  ratio to Child at {volt:.0f} V: {ratio:.3f}")
print(f"Edge/bulk density ratio (simple estimate): {np.exp(-0.5):.4f}")
print(f"Child thickness if 50 um is bulk value, with this ratio: {s_bulk / MICRON:.1f} um")
print(f"  ratio to edge-value result: {s_bulk / s_child:.3f}")
print(f"Gas pressure (rough): {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature (rough): {gas_temp_k:.0f} K")
print(f"Ion-neutral cross-section (rough): {cross_section_a2:.0f} angstrom^2")
print(f"Ion mean free path: {free_path * 1e6:.0f} um")
print(f"Fraction of ions colliding in sheath: {100 * collided:.1f} %")
print("success")
```

It prints:

```
Potential drop: 100 V
Electron temperature: 2.0 eV
Debye length at sheath edge: 50 um
Ion mass (Mg+): 24.305 u
Ratio 2*V0/T: 100.0
(2*V0/T)^(3/4): 31.623
Prefactor sqrt(2)/3: 0.4714
Child thickness / Debye length: 14.907
Child thickness, formula: 745.4 um
Child thickness, formula: 0.745 mm
Child thickness, integrated: 745.4 um
Distance from edge to half drop: 443.2 um
Wall field: 1789 V/cm
Sheath-edge density: 4.421e+10 cm^-3
Bohm speed: 2818 m/s
Ion current density: 1.996 mA/cm^2
Thickness with ion entry energy: 854.4 um
  ratio to Child: 1.146
  leading-order ratio: 1.150
Full sheath from drop T/2: 1020.2 um
  ratio to Child: 1.369
Full sheath from drop T: 939.8 um
  ratio to Child at 100 V: 1.261
  ratio to Child at 1000 V: 1.091
  ratio to Child at 10000 V: 1.030
Edge/bulk density ratio (simple estimate): 0.6065
Child thickness if 50 um is bulk value, with this ratio: 957.1 um
  ratio to edge-value result: 1.284
Gas pressure (rough): 5 mTorr
Gas temperature (rough): 350 K
Ion-neutral cross-section (rough): 50 angstrom^2
Ion mean free path: 14498 um
Fraction of ions colliding in sheath: 5.0 %
success
```
